# Does longer etching average out the roughness from random ion arrivals?: test program

```python
"""
Result under test: columns etched by independent random ion hits have
    sigma = sqrt(s * d),   sigma / d = sqrt(s / d),
    s = v * <Y^2> / <Y>,
d     : mean etched depth (nm)
sigma : rms spread of depth between columns (nm)
v     : depth change of a column when one atom leaves (nm)
Y     : atoms removed by one ion (random whole number)
Also tested: memory of early hits, area averaging, shared craters,
a lasting spread of rates, and coupling between neighbouring columns.
"""
import numpy as np
from scipy.linalg import expm
from scipy.constants import e as elementary_charge

rng = np.random.default_rng(12345)

# ---------- inputs: Ge in an argon plasma, rough typical values ----------
lattice_nm = 0.566
width_nm = 2.0
flux_cm2s = 2.0e15
yields = np.array([0, 1, 2, 3])
prob = np.array([0.30, 0.45, 0.20, 0.05])
share_own = 0.5          # crater fraction taken from the column hit
rate_spread = 0.01       # lasting relative spread of column rates

atom_density = 8 / lattice_nm**3                 # nm^-3
v = 1 / (atom_density * width_nm**2)             # nm per atom
Y1 = float(prob @ yields)
Y2 = float(prob @ yields**2)
s = v * Y2 / Y1
flux_nm2s = flux_cm2s * 1e-14
rate_nm_s = flux_nm2s * Y1 / atom_density
side = 128
columns = side**2


def sigma_law(depth):
    return np.sqrt(s * depth)


def neighbour_mean(field):
    return (np.roll(field, 1, 0) + np.roll(field, -1, 0)
            + np.roll(field, 1, 1) + np.roll(field, -1, 1)) / 4


def throw_ions(depth):
    """Fixed total dose, each ion lands on a random column."""
    total = int(round(depth * columns / (v * Y1)))
    per_class = rng.multinomial(total, prob)
    ions = np.zeros(columns)
    atoms = np.zeros(columns)
    for y, left in zip(yields, per_class):
        while left > 0:
            n = min(int(left), 2_000_000)
            hits = np.bincount(rng.integers(0, columns, n),
                               minlength=columns)
            ions += hits
            atoms += y * hits
            left -= n
    return ions, atoms


# ---------- test: yield moments from the master equation ----------
mean_ions = 30.0
size = 200
generator = -np.eye(size)
for y, p in zip(yields, prob):
    generator += p * np.eye(size, k=-int(y))
start = np.zeros(size)
start[0] = 1.0
distribution = expm(mean_ions * generator) @ start
n_atoms = np.arange(size)
me_mean = distribution @ n_atoms
me_var = distribution @ (n_atoms - me_mean)**2
assert abs(distribution.sum() - 1) < 1e-9
assert abs(me_mean - mean_ions * Y1) < 1e-7
assert abs(me_var - mean_ions * Y2) < 1e-6

# ---------- test: ions thrown one by one on the surface ----------
ions = np.zeros(columns)
atoms = np.zeros(columns)
depths_sim = np.array([2.5, 5.0, 10.0, 20.0])
maps = []
for step in np.diff(np.concatenate(([0.0], depths_sim))):
    new_ions, new_atoms = throw_ions(step)
    ions += new_ions
    atoms += new_atoms
    maps.append(v * atoms)
sigma_sim = np.array([m.std() for m in maps])
count_ratio = ions.var() / ions.mean()
exponent = np.polyfit(np.log(depths_sim), np.log(sigma_sim), 1)[0]
relative_exponent = np.polyfit(
    np.log(depths_sim), np.log(sigma_sim / depths_sim), 1)[0]
# sampling error of a variance over 16384 columns is about 1.1 percent
assert abs(count_ratio - 1) < 0.05
assert np.all(np.abs(sigma_sim / sigma_law(depths_sim) - 1) < 0.03)
assert abs(exponent - 0.5) < 0.02
assert np.all(np.diff(sigma_sim) > 0)
assert np.all(np.diff(sigma_sim / depths_sim) < 0)

early, late = maps[1], maps[3]
correlation = np.corrcoef(early, late)[0, 1]
kept = np.cov(early, late)[0, 1] / early.var(ddof=1)
assert abs(correlation - np.sqrt(depths_sim[1] / depths_sim[3])) < 0.03
assert abs(kept - 1) < 0.08       # sampling error about 0.014

surface = late.reshape(side, side)
block = 4
blocks = surface.reshape(side // block, block, side // block, block)
block_ratio = blocks.mean(axis=(1, 3)).std() / surface.std()
assert abs(block_ratio * block - 1) < 0.10   # only 1024 blocks
step_ratio = np.sqrt(np.mean((surface - np.roll(surface, 1, 0))**2))
step_ratio /= surface.std()
assert abs(step_ratio / np.sqrt(2) - 1) < 0.04

share_factor = share_own**2 + (1 - share_own)**2 / 4
for m in (maps[0], maps[3]):
    field = m.reshape(side, side)
    shared = share_own * field + (1 - share_own) * neighbour_mean(field)
    assert abs(shared.var() / field.var() / share_factor - 1) < 0.08


# ---------- columns with unequal or coupled rates ----------
def random_depth(mean_depth):
    """Random removal for an array of expected depths."""
    expected_ions = mean_depth / (v * Y1)
    removed = np.zeros(mean_depth.shape)
    for y, p in zip(yields[1:], prob[1:]):
        removed += y * rng.poisson(p * expected_ions)
    return v * removed


final = 100.0
factor = 1 + rate_spread * rng.standard_normal((side, side))
sigma_spread_sim = random_depth(final * factor).std()
sigma_spread = np.sqrt(s * final + (rate_spread * final)**2)
assert abs(sigma_spread_sim / sigma_spread - 1) < 0.04

q = 2 * np.pi * np.arange(side) / side
epsilon = 1 - (np.cos(q)[:, None] + np.cos(q)[None, :]) / 2
epsilon = epsilon.ravel()[1:]     # the uniform mode is not roughness


def sigma_coupled(g, depth):
    k = 2 * g * epsilon / width_nm
    return np.sqrt(np.sum(-s * np.expm1(-k * depth) / k) / columns)


def simulate_coupled(g, steps=500):
    depth = np.zeros((side, side))
    slice_nm = final / steps
    quarter = None
    for i in range(steps):
        rate = 1 + g * (neighbour_mean(depth) - depth) / width_nm
        assert rate.min() > 0
        depth += random_depth(slice_nm * rate)
        if i + 1 == steps // 4:
            quarter = depth.std()
    return quarter, depth.std()


coupled_sim = {}
for g in (0.1, -0.01):
    coupled_sim[g] = simulate_coupled(g)
    for value, d in zip(coupled_sim[g], (final / 4, final)):
        # finite depth slices bias sigma by well under one percent
        assert abs(value / sigma_coupled(g, d) - 1) < 0.05
assert sigma_coupled(0.1, final) < sigma_law(final)
assert sigma_coupled(-0.01, final) > sigma_law(final)

# ---------- printed numbers ----------
print("INPUTS (Ge, argon plasma, rough typical values)")
print(f"lattice constant {lattice_nm:.3f} nm")
print(f"atom density {atom_density:.2f} nm^-3")
print(f"column width {width_nm:.1f} nm, area {width_nm**2:.1f} nm^2")
print(f"ion flux {flux_cm2s:.1e} cm^-2 s^-1")
current = flux_cm2s * elementary_charge * 1e3
print(f"ion current density {current:.3f} mA/cm^2")
print("yield probabilities for 0,1,2,3 atoms:", prob)
print(f"mean Y {Y1:.3f}, mean Y^2 {Y2:.3f}")
print("DERIVED")
print(f"depth per atom v {v:.5f} nm")
print(f"noise length s {s:.5f} nm")
print(f"etch rate {rate_nm_s:.4f} nm/s = {60*rate_nm_s:.2f} nm/min")
interval = 1 / (flux_nm2s * width_nm**2)
print(f"mean time between hits on a column {interval*1e3:.2f} ms")
print("LAW: depth nm, time s, ions/column, sigma nm,")
print("     sigma/depth %, spread of mean rate nm/min")
for d in (6.25, 25.0, 100.0):
    t = d / rate_nm_s
    sg = sigma_law(d)
    print(f"  {d:6.2f} {t:7.1f} {d/(v*Y1):8.0f} {sg:.4f}"
          f" {100*sg/d:.3f} {60*sg/t:.4f}")
print("ION-BY-ION SIMULATION: depth nm, sigma nm, law nm")
for d, sg in zip(depths_sim, sigma_sim):
    print(f"  {d:5.1f} {sg:.4f} {sigma_law(d):.4f}")
print(f"count variance/mean {count_ratio:.3f}")
print(f"fitted exponent of sigma {exponent:.3f}")
print(f"fitted exponent of sigma/depth {relative_exponent:.3f}")
print(f"correlation of depths at 5 and 20 nm {correlation:.3f}")
print(f"early excess still present at 20 nm, fraction {kept:.3f}")
print(f"sigma of 4x4 block means / sigma {block_ratio:.3f}")
print(f"rms neighbour difference / sigma {step_ratio:.3f}")
print("NEGLECTED EFFECTS at 100 nm")
slope = np.sqrt(2) * sigma_law(final) / width_nm
print(f"rms slope between neighbours {slope:.3f}")
print(f"depth where rms slope is 1: {width_nm**2/(2*s):.1f} nm")
print(f"yield factor at rms slope between neighbours if Y ~ 1/cos: {np.hypot(1,slope):.3f}")
print(f"crater share in own column {share_own:.2f},"
      f" factor on s {share_factor:.4f}")
print(f"sigma with shared craters"
      f" {np.sqrt(share_factor)*sigma_law(final):.3f} nm")
print(f"lasting rate spread {100*rate_spread:.1f} %:"
      f" sigma {sigma_spread:.3f} nm, simulated {sigma_spread_sim:.3f} nm")
print(f"depth where rate spread equals shot noise"
      f" {s/rate_spread**2:.1f} nm")
print("coupling g: sigma at 25 nm, sigma at 100 nm (nm)")
for g in (0.1, 0.01, -0.01):
    print(f"  {g:+.2f}: {sigma_coupled(g, 25.0):.3f}"
          f" {sigma_coupled(g, final):.3f}")
for g, pair in coupled_sim.items():
    print(f"  {g:+.2f} simulated: {pair[0]:.3f} {pair[1]:.3f}")
print("PASS")
```

Running it gives:

```
INPUTS (Ge, argon plasma, rough typical values)
lattice constant 0.566 nm
atom density 44.12 nm^-3
column width 2.0 nm, area 4.0 nm^2
ion flux 2.0e+15 cm^-2 s^-1
ion current density 0.320 mA/cm^2
yield probabilities for 0,1,2,3 atoms: [0.3  0.45 0.2  0.05]
mean Y 1.000, mean Y^2 1.700
DERIVED
depth per atom v 0.00567 nm
noise length s 0.00963 nm
etch rate 0.4533 nm/s = 27.20 nm/min
mean time between hits on a column 12.50 ms
LAW: depth nm, time s, ions/column, sigma nm,
     sigma/depth %, spread of mean rate nm/min
    6.25    13.8     1103 0.2454 3.926 1.0678
   25.00    55.2     4412 0.4907 1.963 0.5339
  100.00   220.6    17648 0.9815 0.981 0.2669
ION-BY-ION SIMULATION: depth nm, sigma nm, law nm
    2.5 0.1561 0.1552
    5.0 0.2203 0.2195
   10.0 0.3099 0.3104
   20.0 0.4374 0.4389
count variance/mean 0.999
fitted exponent of sigma 0.495
fitted exponent of sigma/depth -0.505
correlation of depths at 5 and 20 nm 0.502
early excess still present at 20 nm, fraction 0.998
sigma of 4x4 block means / sigma 0.247
rms neighbour difference / sigma 1.413
NEGLECTED EFFECTS at 100 nm
rms slope between neighbours 0.694
depth where rms slope is 1: 207.6 nm
yield factor at rms slope between neighbours if Y ~ 1/cos: 1.217
crater share in own column 0.50, factor on s 0.3125
sigma with shared craters 0.549 nm
lasting rate spread 1.0 %: sigma 1.401 nm, simulated 1.401 nm
depth where rate spread equals shot noise 96.3 nm
coupling g: sigma at 25 nm, sigma at 100 nm (nm)
  +0.10: 0.318 0.388
  +0.01: 0.462 0.793
  -0.01: 0.524 1.321
  +0.10 simulated: 0.318 0.383
  -0.01 simulated: 0.522 1.319
PASS
```
